# The Miller Exponent at Breakdown in a Uniform Avalanche Layer: verification in Python

```python
# Result under test: in a layer of width W with uniform field E = V/W and equal
# electron and hole ionization coefficients alpha = A exp(-b/E), the exponent
#   n = d ln(1 - 1/M) / d ln V     (M = avalanche gain)
# equals b/E, and at breakdown b/E_B = ln(A W).
# Units: fields and b in MV/cm, A and alpha in 1/cm, widths in cm unless named _nm.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy import constants as const


def coefficient(field, A, b):
    return A * np.exp(-b / field)


def transfer(alpha, beta, width):
    """Carries (Jn, Jp) from x = 0 to x = width; alpha: electrons, beta: holes."""
    return expm(np.array([[alpha, beta], [-alpha, -beta]]) * width)


def inverse_gains(field, A, b, width, ratio=1.0):
    """1/M for electron injection at x = 0 and for hole injection at x = width."""
    alpha = coefficient(field, A, b)
    T = transfer(alpha, ratio * alpha, width)
    return T[1, 1] / (T[1, 1] - T[1, 0]), T[1, 1]


def breakdown_field(A, b, width, ratio=1.0):
    return brentq(lambda f: inverse_gains(f, A, b, width, ratio)[1],
                  0.03 * b, 0.5 * b, xtol=1e-14, rtol=1e-14)


def log_slope(inverse_gain, v, h=1e-4):
    """d ln(1 - 1/M) / d ln v by central difference."""
    up = np.log(1 - inverse_gain(v * (1 + h)))
    down = np.log(1 - inverse_gain(v * (1 - h)))
    return (up - down) / (np.log1p(h) - np.log1p(-h))


def exponent(A, b, width):
    fb = breakdown_field(A, b, width)
    return log_slope(lambda f: inverse_gains(f, A, b, width)[0], fb), fb


# ---------- the example ----------
b, target_field, width_nm = 20.0, 2.5, 1000.0
W = width_nm * 1e-7
A = np.exp(b / target_field) / W          # sets breakdown at the target field
n_B, E_B = exponent(A, b, W)
V_B = E_B * 1e6 * W
assert abs(n_B - b / target_field) < 1e-5
print(f"Layer width W = {width_nm:.0f} nm")
print(f"Field constant b = {b:.1f} MV/cm")
print(f"Prefactor A set by breakdown = {A:.3e} 1/cm")
print(f"Product A W = {A*W:.1f} (no unit)")
print(f"Breakdown field E_B = {E_B:.3f} MV/cm")
print(f"Breakdown voltage V_B = {V_B:.1f} V")
print(f"Exponent at breakdown, numerical = {n_B:.5f} (no unit)")
print(f"Exponent at breakdown, b/E_B = {b/E_B:.5f} (no unit)")

# other parameters, where neither the field nor the exponent is preset
for A_t, b_t, W_t in [(3e7, 14.0, 2e-4), (1e6, 12.0, 5e-4), (5e8, 33.0, 1e-4)]:
    n_t, f_t = exponent(A_t, b_t, W_t)
    assert abs(n_t - b_t / f_t) < 1e-5
    assert abs(n_t - np.log(A_t * W_t)) < 1e-5

for factor in (0.5, 2.0):
    n_w, f_w = exponent(A, b, factor * W)
    assert abs(n_w - np.log(A * factor * W)) < 1e-5
    print(f"Width {factor*width_nm:.0f} nm: E_B = {f_w:.3f} MV/cm, n = {n_w:.3f}")

# ---------- gain curve against a constant exponent ----------
for x in (0.8, 0.9, 0.99):
    f = x * E_B
    gain = 1 / inverse_gains(f, A, b, W)[0]
    assert abs(gain * (1 - coefficient(f, A, b) * W) - 1) < 1e-9
    local = log_slope(lambda q: inverse_gains(q, A, b, W)[0], f)
    assert abs(local - b / f) < 1e-5
    miller = 1 / (1 - x**n_B)
    print(f"V/V_B = {x:.2f}: alpha W = {coefficient(f, A, b)*W:.4f}, "
          f"M = {gain:.3f}, Miller M = {miller:.3f}, local n = {local:.3f}")

delta = 1e-4
gain = 1 / inverse_gains((1 - delta) * E_B, A, b, W)[0]
miller = 1 / (1 - (1 - delta)**n_B)
assert abs(gain - 1 / (n_B * delta) - (0.5 - 1 / n_B)) < 2e-3
assert abs(miller - gain - 1 / (2 * n_B)) < 2e-3
print(f"Miller M minus model M close to breakdown = {miller-gain:.4f} (no unit)")

# ---------- random simulation of single ionizations at 0.9 V_B ----------
rng = np.random.default_rng(7)
starts = 200000
rate = coefficient(0.9 * E_B, A, b) * W   # ionizations per layer width
electrons, holes, pairs = np.zeros(starts), np.zeros(0), 0
while electrons.size + holes.size:
    from_e = np.repeat(electrons, rng.poisson(rate * (1 - electrons)))
    from_e = from_e + (1 - from_e) * rng.random(from_e.size)
    from_h = np.repeat(holes, rng.poisson(rate * holes))
    from_h = from_h * rng.random(from_h.size)
    born = np.concatenate([from_e, from_h])
    pairs += born.size
    electrons, holes = born, born
simulated = 1 + pairs / starts
# tolerance: about five standard errors of the mean
assert abs(simulated - 1 / (1 - rate)) < 0.017
print(f"Simulated M at V/V_B = 0.90, {starts} starts = {simulated:.3f} (no unit)")

# ---------- unequal coefficients, same b and same breakdown field ----------
ratio = 10.0                              # hole over electron, rough
A_e = A * np.log(ratio) / (ratio - 1)     # electron prefactor
f_r = breakdown_field(A_e, b, W, ratio)
assert abs(f_r - E_B) < 1e-8
n_e = log_slope(lambda f: inverse_gains(f, A_e, b, W, ratio)[0], f_r)
n_h = log_slope(lambda f: inverse_gains(f, A_e, b, W, ratio)[1], f_r)
alpha_W = coefficient(f_r, A_e, b) * W
assert abs(n_e / (ratio * alpha_W * b / f_r) - 1) < 1e-4
assert abs(n_h / (alpha_W * b / f_r) - 1) < 1e-4
print(f"Hole/electron coefficient ratio assumed = {ratio:.0f} (no unit)")
print(f"  at breakdown alpha W = {alpha_W:.4f}, beta W = {ratio*alpha_W:.4f}")
print(f"  exponent, electron injection = {n_e:.2f} (no unit)")
print(f"  exponent, hole injection = {n_h:.2f} (no unit)")

# ---------- residual doping: linear field about its mean ----------
doping, permittivity = 1e16, 10.0         # 1/cm^3 and relative value, rough
swing = (const.e * doping * 1e6 * W * 1e-2
         / (permittivity * const.epsilon_0)) * 1e-8


def ionization_integral(mean):
    return quad(lambda u: W * coefficient(mean + swing * (u - 0.5), A, b), 0, 1)[0]


mean_B = brentq(lambda f: ionization_integral(f) - 1, 2.0, 3.0, xtol=1e-13)
n_doped = log_slope(lambda f: 1 - ionization_integral(f), mean_B)
slices, state = 400, np.eye(2)
for u in (np.arange(slices) + 0.5) / slices:
    a = coefficient(0.95 * mean_B + swing * (u - 0.5), A, b)
    state = transfer(a, a, W / slices) @ state
assert abs(state[1, 1] - (1 - ionization_integral(0.95 * mean_B))) < 1e-5
print(f"Doping assumed = {doping:.1e} 1/cm^3, permittivity = {permittivity:.0f}")
print(f"  field change across layer = {swing:.3f} MV/cm")
print(f"  breakdown voltage = {mean_B*1e6*W:.2f} V, exponent = {n_doped:.3f}")

# ---------- built-in voltage ----------
V_bi = 3.0                                # V, rough
n_applied = log_slope(
    lambda v: inverse_gains((v + V_bi) / (1e6 * W), A, b, W)[0], V_B - V_bi)
assert abs(n_applied - n_B * (V_B - V_bi) / V_B) < 1e-5
print(f"Built-in voltage assumed = {V_bi:.1f} V")
print(f"  exponent in applied voltage = {n_applied:.3f} (no unit)")

# ---------- dead space ----------
threshold = 5.0                           # eV, rough, about 1.5 gaps
dead_nm = threshold / (E_B * 1e8) * 1e9
print(f"Ionization threshold assumed = {threshold:.1f} eV")
print(f"  dead space = {dead_nm:.1f} nm, fraction of W = {dead_nm/width_nm:.3f}")

# ---------- shifts that stand for a hotter device ----------
n_hot_b, f_hot_b = exponent(A, 1.05 * b, W)
n_hot_A, f_hot_A = exponent(0.9 * A, b, W)
assert abs(n_hot_b - n_B) < 1e-5 and abs(f_hot_b / E_B - 1.05) < 1e-8
assert abs(n_hot_A - n_B - np.log(0.9)) < 1e-5
print(f"b raised by 5 %: V_B = {f_hot_b*1e6*W:.1f} V, n = {n_hot_b:.3f}")
print(f"A lowered by 10 %: V_B = {f_hot_A*1e6*W:.1f} V, n = {n_hot_A:.3f}")

# ---------- band-to-band tunnelling through a two-band barrier ----------
gap, mass = 3.4, 0.2                      # eV and free-electron masses, rough
period, valence_density = 5e-10, 3.5e23   # m and 1/cm^3, rough
F = E_B * 1e8                             # V/m
length = gap / F                          # m
kappa_scale = np.sqrt(2 * mass * const.m_e * gap * const.e) / const.hbar
action = 2 * length * kappa_scale * quad(lambda t: np.sqrt(t * (1 - t)), 0, 1)[0]
closed = (np.pi * np.sqrt(mass * const.m_e) * (gap * const.e)**1.5
          / (2 * np.sqrt(2) * const.hbar * const.e * F))
assert abs(action / closed - 1) < 1e-6
attempts = const.e * F * period / const.h
current = const.e * valence_density * W * attempts * np.exp(-action)
print(f"Gap assumed = {gap:.1f} eV, mass = {mass:.1f} free-electron masses")
print(f"  lattice period = {period*1e10:.1f} angstrom, "
      f"valence electrons = {valence_density:.1e} 1/cm^3")
print(f"  tunnel length = {length*1e9:.1f} nm, exponent = {action:.1f}")
print(f"  tunnel probability = {np.exp(-action):.1e} (no unit)")
print(f"  attempt rate = {attempts:.1e} 1/s")
print(f"  crude tunnel current density = {current:.0e} A/cm^2")

print("verified")
```

Output:

```
Layer width W = 1000 nm
Field constant b = 20.0 MV/cm
Prefactor A set by breakdown = 2.981e+07 1/cm
Product A W = 2981.0 (no unit)
Breakdown field E_B = 2.500 MV/cm
Breakdown voltage V_B = 250.0 V
Exponent at breakdown, numerical = 8.00000 (no unit)
Exponent at breakdown, b/E_B = 8.00000 (no unit)
Width 500 nm: E_B = 2.737 MV/cm, n = 7.307
Width 2000 nm: E_B = 2.301 MV/cm, n = 8.693
V/V_B = 0.80: alpha W = 0.1353, M = 1.157, Miller M = 1.202, local n = 10.000
V/V_B = 0.90: alpha W = 0.4111, M = 1.698, Miller M = 1.756, local n = 8.889
V/V_B = 0.99: alpha W = 0.9224, M = 12.882, Miller M = 12.944, local n = 8.081
Miller M minus model M close to breakdown = 0.0625 (no unit)
Simulated M at V/V_B = 0.90, 200000 starts = 1.697 (no unit)
Hole/electron coefficient ratio assumed = 10 (no unit)
  at breakdown alpha W = 0.2558, beta W = 2.5584
  exponent, electron injection = 20.47 (no unit)
  exponent, hole injection = 2.05 (no unit)
Doping assumed = 1.0e+16 1/cm^3, permittivity = 10
  field change across layer = 0.181 MV/cm
  breakdown voltage = 249.67 V, exponent = 7.965
Built-in voltage assumed = 3.0 V
  exponent in applied voltage = 7.904 (no unit)
Ionization threshold assumed = 5.0 eV
  dead space = 20.0 nm, fraction of W = 0.020
b raised by 5 %: V_B = 262.5 V, n = 8.000
A lowered by 10 %: V_B = 253.3 V, n = 7.895
Gap assumed = 3.4 eV, mass = 0.2 free-electron masses
  lattice period = 5.0 angstrom, valence electrons = 3.5e+23 1/cm^3
  tunnel length = 13.6 nm, exponent = 45.1
  tunnel probability = 2.5e-20 (no unit)
  attempt rate = 3.0e+13 1/s
  crude tunnel current density = 4e-06 A/cm^2
verified
```
